\section*{What sets the bottom-to-top coverage of a TEOS oxide liner in a through-silicon via?}

\subsection*{Question}

A cylindrical through-silicon via of diameter $d$ and depth $L$ is to be lined with oxide from TEOS vapour. I describe the chemistry by one number: a molecule that hits the surface reacts there with probability $\beta$, and otherwise leaves again. The aspect ratio is $A=L/d$.

Which combination of $\beta$ and $A$ plays the part of a Thiele modulus for the via? What is the ratio of the film thickness on the base to that on the wall at the mouth? And how small must $\beta$ be if this ratio has to reach a prescribed value $S$ close to 1? I would like to see the result reached in two different ways, so that a wrong factor in one of them would show up in the other.

\subsection*{Answer}

The Thiele modulus and the step coverage are
\begin{equation}
\phi=A\sqrt{3\beta},\qquad
C=\frac{1}{\cosh\phi+\dfrac{\sqrt{3\beta}}{4}\,\sinh\phi}.
\label{result}
\end{equation}
To first order in $\beta$,
\begin{equation}
C\simeq 1-\frac{3\beta}{2}\,A\left(A+\frac12\right),
\label{first}
\end{equation}
which becomes $1-3\beta A^2/2$ for $A\gg\frac12$.

\subsubsection*{Conventions and common model}

The coordinate $z$ runs from the mouth, $z=0$, to the base, $z=L$. The number density of the reactive species is $c(z)$, taken as uniform over each cross-section, and $c_0=c(0)$. The mean thermal speed is $\bar v$. The flux $J$ is the net number of molecules passing a unit of cross-section per unit time towards the base.

A surface facing gas of density $c$ receives $c\bar v/4$ molecules per unit area and time. It consumes
\begin{equation}
R=\frac{\beta\,\bar v\,c}{4}.
\label{loss}
\end{equation}
Molecules that do not react leave diffusely, that is, with the cosine law and without memory of their arrival. I take $\beta\ll1$, so that the transport coefficient can be calculated for a wall that re-emits everything. Molecules meet the wall and not each other (Knudsen regime).

Each reacted molecule adds the same volume of oxide, so the growth rate is proportional to $R$ and hence to $c$. The film is thin compared with $d$, so $d$ and $L$ stay fixed during the deposition. The thickness ratio is then
\begin{equation}
C=\frac{c(L)}{c(0)}.
\end{equation}
The word ``top'' refers to the wall at the mouth, where the density is $c_0$.

\subsubsection*{Derivation 1: flux through a cross-section and a boundary-value problem}

\textbf{Diffusivity.} Consider a point in a cross-section of a long tube, and molecules passing it in a direction that makes the angle $\alpha$ with the $z$ axis. Let $\rho$ be the distance from the point back to the wall, measured within the cross-section along the azimuth $\psi$ of the flight. These molecules left the wall a distance $\rho\cot\alpha$ upstream in $z$. With a linear density profile of slope $c'$, the density there was $c-\rho\,c'\cot\alpha$.

Diffuse emission from a wall at density $c_w$ gives $c_w\bar v/(4\pi)$ molecules per unit time, solid angle and area normal to the flight, and this quantity is conserved along a free flight. The projection on the cross-section adds a factor $\cos\alpha$, so that
\begin{equation}
J=\frac{\bar v}{4\pi}\int_0^{2\pi}\!d\psi\int_0^{\pi}\!
\left(c-\rho\,c'\cot\alpha\right)\cos\alpha\,\sin\alpha\,d\alpha .
\end{equation}
The term with $c$ integrates to zero. The other one contains $\int_0^\pi\cos^2\alpha\,d\alpha=\pi/2$. After averaging over the cross-section,
\begin{equation}
J=-\frac{\bar v\,c'}{4\pi}\cdot\frac{\pi}{2}\cdot 2\pi\langle\rho\rangle
=-\frac{\pi}{4}\,\bar v\,\langle\rho\rangle\,c'.
\end{equation}

To find $\langle\rho\rangle$, fix the azimuth and cut the disc into parallel chords. The chord at distance $y$ from the centre has length $\sqrt{d^2-4y^2}$, and the mean distance from its points to one end is half that length. Therefore
\begin{equation}
\langle\rho\rangle=\frac{4}{\pi d^2}\int_{-d/2}^{d/2}\frac{d^2-4y^2}{2}\,dy
=\frac{4d}{3\pi}.
\end{equation}
By symmetry the other azimuths give the same mean. This yields Fick's law with the Knudsen diffusivity,
\begin{equation}
J=-D_K\,c',\qquad D_K=\frac{d\,\bar v}{3}.
\label{dk}
\end{equation}

\textbf{Balance.} A slice of thickness $dz$ has the cross-section $\pi d^2/4$ and the wall area $\pi d\,dz$. In the steady state the drop in flow across the slice equals the loss on its wall:
\begin{equation}
-\frac{\pi d^2}{4}\,\frac{dJ}{dz}=\pi d\,\frac{\beta\bar v c}{4}
\quad\Longrightarrow\quad
D_K\,\frac{d^2c}{dz^2}=\frac{\beta\bar v}{d}\,c .
\label{balance}
\end{equation}
The squared Thiele modulus is the rate coefficient on the right times $L^2/D_K$:
\begin{equation}
\phi^2=\frac{\beta\bar v}{d}\,\frac{L^2}{D_K}=3\beta A^2 .
\end{equation}
The speed has cancelled, so in this model the molecular mass and the temperature enter through $\beta$ alone.

\textbf{Boundary conditions.} At the mouth $c=c_0$. At the base the arriving flux is consumed according to (\ref{loss}), so $-D_K\,c'(L)=\beta\bar v\,c(L)/4$. With $x=z/d$, $u=c/c_0$ and $\kappa=\sqrt{3\beta}$ the problem reads
\begin{equation}
u''=\kappa^2u,\qquad u(0)=1,\qquad u'(A)=-\frac{\kappa^2}{4}\,u(A).
\label{bvp}
\end{equation}

\textbf{Solution.} The solution with the value $u(A)$ and the required slope at the base is
\begin{equation}
u(x)=u(A)\left[\cosh\kappa(A-x)+\frac{\kappa}{4}\sinh\kappa(A-x)\right].
\label{profile}
\end{equation}
At $x=A$ the bracket equals 1 and its derivative equals $-\kappa^2/4$, as (\ref{bvp}) demands. Setting $x=0$, where $u=1$, and using $\kappa A=\phi$ gives
\begin{equation}
C=u(A)=\frac{1}{\cosh\phi+(\kappa/4)\sinh\phi},
\end{equation}
which is (\ref{result}).

\subsubsection*{Derivation 2: random flights and a via built up slice by slice}

This route takes the diffusivity from the statistics of single flights. It then replaces the boundary-value problem by a first-order equation in the depth of the via.

\textbf{Diffusivity.} In a slice of the tube the hits per unit time, divided by the number of molecules present, give the hit rate of one molecule:
\begin{equation}
\nu=\frac{(c\bar v/4)\,\pi d\,dz}{c\,(\pi d^2/4)\,dz}=\frac{\bar v}{d}.
\end{equation}
After a hit the molecule leaves at the angle $\alpha$ to the axis. Let $\psi$ now be the azimuth measured from the inward normal, $-\pi/2<\psi<\pi/2$. The component of its direction along the normal is $\sin\alpha\cos\psi$, so the cosine law gives the probability
\begin{equation}
dP=\frac1\pi\,\sin\alpha\cos\psi\;\sin\alpha\,d\alpha\,d\psi .
\end{equation}
Seen along the axis, the flight is a chord of length $d\cos\psi$. Its axial displacement is $\zeta=d\cos\psi\cot\alpha$, which has mean zero and the mean square
\begin{equation}
\langle\zeta^2\rangle=\frac{d^2}{\pi}\int_{-\pi/2}^{\pi/2}\cos^3\psi\,d\psi
\int_0^\pi\cos^2\alpha\,d\alpha
=\frac{d^2}{\pi}\cdot\frac43\cdot\frac\pi2=\frac{2d^2}{3}.
\end{equation}
Successive displacements are independent, because re-emission has no memory. By Wald's identity for independent steps of mean zero, the mean square displacement after a long time $t$ is $\nu t\,\langle\zeta^2\rangle$. Einstein's relation equates this to $2D_Kt$, so
\begin{equation}
D_K=\frac{\nu\,\langle\zeta^2\rangle}{2}=\frac12\cdot\frac{\bar v}{d}\cdot\frac{2d^2}{3}=\frac{d\bar v}{3}.
\end{equation}

\textbf{Effective reaction probability of a via.} Let a via of depth $ad$ have the density $c_m$ at its mouth. The equations are linear, so the net flux into it is proportional to $c_m$. Write it as
\begin{equation}
J_m=\frac{\sigma(a)\,\bar v\,c_m}{4}.
\end{equation}
Thus $\sigma$ is the reaction probability of a flat surface that would draw the same flux at the same density. A via of depth zero is its own base, so $\sigma(0)=\beta$.

Now add a slice of thickness $d\,da$ on top. Two things change, to first order in $da$.

\begin{itemize}
\item Driving $J_m$ through the slice takes a density difference $J_m\,d\,da/D_K$. The density at the new mouth is therefore $c_m\left(1+\tfrac34\sigma\,da\right)$.
\item The wall of the slice consumes $\beta\bar v\,c_m\,da$ per unit of cross-section. The flux at the new mouth is therefore $\tfrac14\bar v c_m\left(\sigma+4\beta\,da\right)$.
\end{itemize}

The ratio of the new flux to the new density gives
\begin{equation}
\sigma+d\sigma=\frac{\sigma+4\beta\,da}{1+\tfrac34\sigma\,da}
\quad\Longrightarrow\quad
\frac{d\sigma}{da}=4\beta-\frac34\,\sigma^2 .
\label{riccati}
\end{equation}
The density ratio between base and mouth shrinks by the factor $1/(1+\frac34\sigma\,da)$, so
\begin{equation}
\frac{d\ln C}{da}=-\frac34\,\sigma(a),\qquad C(0)=1 .
\label{lnc}
\end{equation}

\textbf{Integration.} The right-hand side of (\ref{riccati}) vanishes at $\sigma_\infty=4\sqrt{\beta/3}$. Put $\sigma=\sigma_\infty\tau$. Since $4\beta/\sigma_\infty=\sqrt{3\beta}=\kappa$, the equation becomes $d\tau/da=\kappa(1-\tau^2)$. Its initial value is $\tau(0)=\beta/\sigma_\infty=\kappa/4$, which is below 1 for every $\beta\le1$. Separation of variables gives
\begin{equation}
\sigma(a)=4\sqrt{\frac{\beta}{3}}\,\tanh(\kappa a+\eta),\qquad \tanh\eta=\frac\kappa4 .
\label{sigma}
\end{equation}
Because $\frac34\sigma_\infty=\kappa$, equation (\ref{lnc}) integrates to
\begin{equation}
\ln C=-\int_0^A\kappa\tanh(\kappa a+\eta)\,da
=-\ln\frac{\cosh(\phi+\eta)}{\cosh\eta}.
\end{equation}
The addition theorem for the hyperbolic cosine then gives
\begin{equation}
C=\frac{\cosh\eta}{\cosh(\phi+\eta)}
=\frac{1}{\cosh\phi+\tanh\eta\,\sinh\phi},
\end{equation}
and $\tanh\eta=\sqrt{3\beta}/4$ reproduces (\ref{result}).

\subsubsection*{How small must $\beta$ be?}

Integrate $u''=3\beta u$ from $x$ to the base, with the slope there taken from (\ref{bvp}). Then integrate from the mouth to the base and exchange the order of the double integral:
\begin{equation}
1-C=3\beta\left[\int_0^A x\,u(x)\,dx+\frac{A\,C}{4}\right].
\label{integral}
\end{equation}
By (\ref{profile}) the density falls steadily from the mouth to the base, so $C\le u\le1$. Replacing $u$ and the $C$ in the bracket by 1 makes the right-hand side larger, and replacing $u$ by $C$ makes it smaller. With
\begin{equation}
X=\frac{3\beta}{2}\,A\left(A+\frac12\right)
\end{equation}
this means $CX\le1-C\le X$, or
\begin{equation}
1-X\le C\le\frac{1}{1+X}.
\label{bounds}
\end{equation}
Both bounds agree to first order in $\beta$, which proves (\ref{first}). The $\frac12$ beside $A$ comes from the base, whose area $\pi d^2/4$ equals that of a wall strip of height $d/4$.

For a required coverage $S$, the lower bound gives a sufficient condition and the upper bound a necessary one:
\begin{equation}
\beta\le\frac{2}{3}\,\frac{1-S}{A(A+\frac12)}\ \ \text{(sufficient)},\qquad
\beta\le\frac{2}{3}\,\frac{1-S}{S\,A(A+\frac12)}\ \ \text{(necessary)}.
\label{need}
\end{equation}
They differ by the factor $S$ and merge as $S\to1$. For $A\gg\frac12$ the limit on $\beta$ then takes the short form $\frac{2}{3}(1-S)/A^2$. At fixed $S$, doubling the aspect ratio of a deep via lowers the admissible $\beta$ by a factor of four.

\subsubsection*{A worked via}

Take $d=$ 5 $\mu$m and $L=$ 50 $\mu$m, so $A=$ 10, at 950 K and 50 Pa. For the Knudsen premise, treat the vapour as a gas of identical hard spheres with an assumed diameter $\delta=$ 0.8 nm. The mean free path $k_BT/(\sqrt2\,\pi\delta^2p)$ is 92 $\mu$m, more than ten times the via diameter.

With an assumed reaction probability $\beta=$ 0.001, the model gives the following coverages at this diameter. The middle row is the via just described; the others have half and twice its depth.

\begin{center}
\begin{tabular}{ccccc}
$A$ & $\phi$ & $1-X$ & $C$ & $1/(1+X)$\\
\hline
5 & 0.274 & 0.959 & 0.960 & 0.960\\
10 & 0.548 & 0.843 & 0.861 & 0.864\\
20 & 1.10 & 0.385 & 0.595 & 0.619
\end{tabular}
\end{center}

For the middle row, (\ref{sigma}) gives an effective reaction probability of the whole via of 0.0372. This is below $\beta+4\beta A=$ 0.0410, the value that wall and base would give together if the density were $c_0$ throughout.

Now require $S=$ 0.95 in the same via. By (\ref{need}), $\beta$ up to 3.17 × 10⁻⁴ is sufficient, and $\beta$ above 3.34 × 10⁻⁴ is excluded. Solving $C=S$ with the full expression (\ref{result}) puts the limit at 3.31 × 10⁻⁴, between the two.

\subsubsection*{What each route assumes}

\textbf{Both routes} assume:
\begin{itemize}
\item a single reactive species, with the same constant $\beta\ll1$ on wall and base;
\item diffuse re-emission and no collisions between molecules;
\item a steady state, a density uniform over each cross-section, and a geometry that the film does not change;
\item the diffusivity of a long tube, applied right up to the mouth and the base;
\item an impingement rate $c\bar v/4$ on the base as on the wall.
\end{itemize}

\textbf{Derivation 1} obtains the diffusivity from a density profile that is linear over the flights which feed a cross-section. It then needs the local balance (\ref{balance}) and one condition at each end of the via.

\textbf{Derivation 2} obtains the diffusivity from independent axial displacements of mean zero and finite mean square, observed over a time that spans many hits. It then needs linearity, so that a via of any depth is described by one number $\sigma$, and Fick's law across a thin added slice. The condition at the base enters as the starting value $\sigma(0)=\beta$.

The two routes thus share the physical model, but they reach $D_K$ through different averages and $C$ through different equations.